# Relaxation time of a resistive termination film with fixed ends

## One node first

Take a resistive film of length $L$, with both ends held at fixed potentials, lying above a plane that is also held at a fixed potential. Let $R$ be the sheet resistance and $C$ the capacitance per area between film and plane. Per unit width, represent the whole film by one node at its middle. Two resistors, each $RL/2$, join the node to the ends, and a capacitor $CL/2$, which stands for the middle half of the film, joins it to the plane.

Let $v$ be the node's deviation from its final potential. The current leaving through the two resistors is $2v/(RL/2)=4v/(RL)$, so

$$\frac{CL}{2}\frac{dv}{dt}=-\frac{4v}{RL},\qquad \tau_{\rm one\ node}=\frac{RCL^2}{8}.$$

One factor $L$ comes from the resistance of the path and the other from the charge to be moved. Only the number 8 depends on the crude division.

Now divide the film into $N$ equal cells of length $h=L/N$. Interior node $j$ has capacitance $Ch$ and is joined to its neighbours by resistors $Rh$:

$$Ch\,\frac{dv_j}{dt}=\frac{v_{j+1}-2v_j+v_{j-1}}{Rh},\qquad v_0=v_N=0.$$

Try $v_j=\sin(\pi j/N)$, which vanishes at both ends. Since $v_{j+1}+v_{j-1}=2\cos(\pi/N)\,v_j$, the numerator on the right is $-2[1-\cos(\pi/N)]v_j=-4\sin^2(\pi/2N)\,v_j$. With $h=L/N$ the decay rate is

$$\lambda_N=\frac{4N^2\sin^2(\pi/2N)}{RCL^2}.$$

For $N=2$ this returns the 8 found above. For large $N$ it tends to $\pi^2/(RCL^2)$. Expanding the sine shows that a circuit model with $N$ cells makes this time constant too long by a fraction of about $\pi^2/(12N^2)$, or 0.8% for ten cells. It remains to show that the continuous film has no slower relaxation.

## The film equation

The algebra uses atomic units, in which the elementary charge is 1 and the vacuum permittivity is $1/4\pi$. Let $\phi(x,t)$ be the electrostatic potential of the film relative to the plane, with $0<x<L$. The film is uniform and ohmic, so the current per width in the $+x$ direction is

$$K=-\frac{1}{R}\frac{\partial\phi}{\partial x}.$$

The charge per area follows from the layers beneath. Let an oxide of thickness $d_o$ and relative permittivity $\epsilon_o$ lie on a semiconductor layer with $d_s$ and $\epsilon_s$, fully depleted and holding a density $N_d$ of positive donors. The plane is the conducting substrate below. If $L$ greatly exceeds the layer thicknesses, the field in the layers is nearly vertical. Neglect the flux that leaves the film upward, which is smaller by a factor of the order of the layer thickness over $L$; its effect on the time constant is estimated later. With film charge $\sigma$, Gauss's law then gives the downward field $4\pi\sigma/\epsilon_o$ in the oxide and $4\pi(\sigma+N_dy)/\epsilon_s$ at depth $y$ in the semiconductor. The sum of the potential drops is

$$\phi=4\pi\sigma\left(\frac{d_o}{\epsilon_o}+\frac{d_s}{\epsilon_s}\right)+\frac{2\pi N_dd_s^2}{\epsilon_s}.$$

Hence

$$\sigma=C(\phi-V_d),\quad C=\frac{1}{4\pi(d_o/\epsilon_o+d_s/\epsilon_s)},\quad V_d=\frac{2\pi N_dd_s^2}{\epsilon_s}.$$

The donors shift the charge by a constant, which drops out of the time derivative. If no charge leaks through the layers, conservation requires $\partial\sigma/\partial t=-\partial K/\partial x$, so

$$RC\,\frac{\partial\phi}{\partial t}=\frac{\partial^2\phi}{\partial x^2}.$$

In a steady state the right side is zero and the potential is linear between its end values. Subtract this final profile and call the rest $u$:

$$RC\,u_t=u_{xx},\qquad u(0,t)=u(L,t)=0\quad(t>0).$$

Subscripts $t$ and $x$ denote derivatives. The equation has the same form in SI units.

## Why nothing is slower

Put $u=s(x)e^{-\lambda t}$. Then $s''=-RC\lambda s$. Multiplying by $s$ and integrating by parts gives $RC\lambda\int s^2dx=\int s'^2dx$, which is positive because a constant $s$ would have to vanish. With the end conditions the solutions are

$$s_n=\sin\frac{n\pi x}{L},\qquad \tau_n=\frac{1}{\lambda_n}=\frac{RCL^2}{n^2\pi^2},\quad n=1,2,\ldots$$

The longest of these is $\tau=\tau_1=RCL^2/\pi^2$. A bound on an arbitrary deviation follows without assuming that it can be built from these modes. Set $k=\pi/L$ and expand the square in

$$I=\int_0^L\left[u_x-k\cot(kx)\,u\right]^2dx\ge0.$$

The cross term is $-k\cot(kx)\,(u^2)_x$. Integrate it by parts. Near each end $u^2$ vanishes as the square of the distance, while the cotangent grows as its inverse, so the boundary term is zero. What remains is $\int[k\cot(kx)]_x\,u^2dx=-k^2\int\csc^2(kx)\,u^2dx$. Because $\cot^2-\csc^2=-1$,

$$I=\int_0^Lu_x^2\,dx-k^2\int_0^Lu^2\,dx\ge0.$$

Let $M(t)=\int_0^Lu^2dx$. The film equation and one integration by parts give

$$\frac{dM}{dt}=\frac{2}{RC}\int_0^Luu_{xx}\,dx=-\frac{2}{RC}\int_0^Lu_x^2\,dx\le-\frac{2k^2}{RC}M=-\frac{2M}{\tau}.$$

Therefore $\sqrt{M(t)}\le\sqrt{M(0)}\,e^{-t/\tau}$. The root-mean-square deviation falls at least this fast, whatever its shape.

The bound on the rate is reached. Define $a(t)=\int_0^Lu\sin(kx)\,dx$. Two integrations by parts, whose boundary terms vanish because both $u$ and the sine are zero at the ends, give

$$\frac{da}{dt}=\frac{1}{RC}\int_0^Lu_{xx}\sin(kx)\,dx=-\frac{k^2}{RC}a=-\frac{a}{\tau}.$$

The Schwarz inequality gives $a^2\le M\int\sin^2(kx)\,dx=ML/2$. If $a(0)\ne0$, then

$$\sqrt{\frac{2}{L}}\,|a(0)|e^{-t/\tau}\le\sqrt{M(t)}\le\sqrt{M(0)}\,e^{-t/\tau},$$

and the long-time constant is $\tau$.

The condition $a(0)\neq0$ matters. A deviation odd about the middle stays odd and is zero there. Each half is then a film of length $L/2$ with fixed ends, so the decay is at least as fast as $e^{-4t/\tau}$.

The end conditions matter as well. Suppose the contact at $x=L$ is broken, so that no current passes and $u_x(L)=0$. Reflect $u$ evenly about $L$. The result obeys the same equation on a film of length $2L$ with both ends fixed, and its slowest mode, $\sin(\pi x/2L)$, is even about $L$. The time constant becomes $4RCL^2/\pi^2$, four times longer.

## Response to a voltage step

After the film has settled, let the potential at $x=0$, relative to the plane, jump from $V_a$ to $V_b$ while the other end stays at zero. Just after the jump the interior still holds its old charge, hence its old potential relative to the plane. With $D=V_a-V_b$, the starting deviation is $u_0=D(1-x/L)$. Its sine coefficients are

$$b_n=\frac{2D}{L}\int_0^L\left(1-\frac{x}{L}\right)\sin\frac{n\pi x}{L}\,dx=\frac{2D}{n\pi}.$$

In the integration by parts, the boundary term gives $L/(n\pi)$ and the remaining integral of a cosine is zero. Thus

$$u(x,t)=D\sum_{n=1}^{\infty}\frac{2}{n\pi}\sin\frac{n\pi x}{L}\,e^{-n^2t/\tau}.$$

The series represents the start in the mean-square sense: $\frac L2\sum b_n^2=\frac{2D^2L}{\pi^2}\cdot\frac{\pi^2}{6}=\frac{D^2L}{3}$, which equals $\int u_0^2dx$. At the middle the even terms vanish. Once the $n=3$ term has died away,

$$u(L/2,t)\simeq\frac{2D}{\pi}e^{-t/\tau}.$$

Setting this to $0.01D$ gives a 1% settling time of $\tau\ln(200/\pi)\simeq4.15\,\tau$.

## A gallium oxide diode

Consider a semi-insulating silicon-rich film at the edge of a vertical $\beta$-Ga$_2$O$_3$ Schottky diode. One film end touches the anode. The other is tied to the substrate, which is the fixed plane. All material parameters here are rough typical values. The film is 200 µm long and 500 nm thick, with resistivity $10^8$ Ω cm at 300 K. Below it lie 500 nm of oxide ($\epsilon_o=3.9$) and a 10 µm drift layer ($\epsilon_s=10$) with $2\times10^{15}$ donors per cm³. Ga$_2$O$_3$ suits the model because it lacks mobile holes, so no inversion layer forms to screen the drift layer from the film.

The sheet resistance is $10^8/(5\times10^{-5})=2\times10^{12}$ Ω per square. With the vacuum permittivity restored,

$$C=\frac{8.854\times10^{-14}\ {\rm F/cm}}{(0.5/3.9+10/10)\times10^{-4}\ {\rm cm}}=0.785\ {\rm nF/cm^2},$$

$$\tau=\frac{(2\times10^{12})(7.85\times10^{-10})(0.02)^2}{\pi^2}\ {\rm s}=63.6\ {\rm ms},$$

or $2.63\times10^{15}$ atomic units of time.

Let the anode step from $-800$ to $-1000$ V relative to the substrate. Then $D=+200$ V: the interior is at first too positive. The midpoint deviation starts at 100 V. It is 76.8 V at $0.5\tau$, 46.8 V at $\tau$, 17.2 V at $2\tau$ and 2.3 V at $4\tau$. It reaches 2 V, 1% of the step, after 264 ms. These values use the constant $C$. With the voltage-dependent capacitance of the partly depleted outer region, treated below, the deviation is 47.0 V at $\tau$, 17.6 V at $2\tau$ and 2.5 V at $4\tau$, and settling takes about 268 ms.

The steady film current per width is $V/(RL)=1000/(2\times10^{12}\times0.02)$ A/cm, or 2.5 nA/mm. At fixed $C$, $L$ and voltage, reducing $R$ shortens $\tau$ and raises this current by the same factor.

## Corrections to the capacitance

**Finite thickness.** For a deviation $\sin(kx)$, the potential in each layer varies with height as a combination of $\cosh ky$ and $\sinh ky$. Define $Y$ as the downward electric flux, in units of charge per area, divided by the potential. For the drift layer above its grounded plane, $Y_s=(\epsilon_sk/4\pi)\coth(kd_s)$. In the oxide write the potential as $A\cosh ky+B\sinh ky$, with $y$ measured upward from the drift layer, and put $Y_o=\epsilon_ok/4\pi$. Flux continuity gives $Y_oB=Y_sA$. Dividing flux by potential at the film gives

$$Y=Y_o\frac{Y_s+Y_o\tanh(kd_o)}{Y_o+Y_s\tanh(kd_o)}.$$

A thick encapsulant of permittivity $\epsilon_t$ above the film has potential $e^{-ky}$ and adds $\epsilon_tk/4\pi$. The total, $C(k)$, replaces $C$, so $\tau=RC(k)/k^2$. This treatment requires the deviation to vanish on vertical planes through both film ends; real contacts satisfy that only roughly.

Here the layers below the film give 64.1 ms, and an encapsulant with $\epsilon_t=3$ raises this to 67.5 ms. The second value depends on the contact geometry: if the deviation instead vanishes on flat contacts in the plane of the film beyond its ends, it is 66.7 ms. The permittivity of Ga$_2$O$_3$ depends on direction. Taking $\epsilon_s=12$, the other end of a rough range, in the simple formula gives 74.6 ms.

**Partial depletion.** Near the outer end the film potential is too small to deplete the whole drift layer. For depletion depth $w<d_s$ the field vanishes at $w$, so $\sigma=-N_dw$ and

$$|\phi|=4\pi N_dw\frac{d_o}{\epsilon_o}+\frac{2\pi N_dw^2}{\epsilon_s}.$$

Differentiation gives the small-signal capacitance $d\sigma/d\phi=1/[4\pi(d_o/\epsilon_o+w/\epsilon_s)]$, larger than $C$. Setting $w=d_s$ gives a full-depletion voltage of 227 V. In the final linear profile, the outer 23% of the film lies below this voltage.

For small deviations the equation becomes $RC(x)u_t=u_{xx}$. Solving it numerically with a 400-cell ladder gives 64.6 ms, an increase of 1.5%. To see why this is small, insert a mode $w_1(x)e^{-t/\tau'}$, multiply by $\sin kx$ and integrate:

$$\frac{R}{\tau'}\int_0^LC(x)w_1\sin(kx)\,dx=k^2\int_0^Lw_1\sin(kx)\,dx.$$

If $w_1\simeq\sin kx$, then $\tau'\simeq(R/k^2)(2/L)\int C(x)\sin^2(kx)\,dx$. The extra capacitance sits near an end, where its weight $\sin^2(kx)$ is small.

## Corrections to conduction

**Field-enhanced conduction.** Let the film carry $K=g(E)$, where $E=-\phi_x$. The steady field $E_0$ is uniform, and a small deviation changes the current by $-g'(E_0)u_x$. The correct resistance in $\tau$ is therefore the slope value $1/g'(E_0)$, not the ratio $E_0/K$.

Take Poole–Frenkel conduction as an example. An electron leaving a positive centre has energy $-1/(\epsilon r)-Er$, where $\epsilon$ is the film's optical permittivity. Its maximum, at $r=1/\sqrt{\epsilon E}$, is $-2\sqrt{E/\epsilon}$. The barrier falls by $\Delta=2\sqrt{E/\epsilon}$, and $g\propto E\exp(\Delta/k_BT)$. Since $\Delta\propto\sqrt E$,

$$\frac{d\ln g}{d\ln E}=1+\frac{\Delta}{2k_BT}.$$

The steady field is 1000 V over 200 µm, or 0.05 MV/cm. With $\epsilon=9$ the lowering is 0.057 eV, and the exponential factor in $g$ is 8.9. The barrier top then lies 5.7 nm from the centre. The formula therefore holds only if neighbouring charged centres are much more than twice this distance apart, which means a density well below $10^{18}$ cm⁻³; the example assumes so. The trap density of $10^{19}$ cm⁻³ eV⁻¹ used below is compatible with this only if most of those traps are neutral in the bulk of the film. It also counts only escape along the field and ignores screening of the centre by other traps. Both simplifications overstate the enhancement, so for this permittivity and temperature the shortening of the time constant found here is an upper estimate. The slope conductance is 2.09 times the ratio $K/E_0$. Averaging over escape directions lowers this factor to about 1.7, while a smaller permittivity raises it, to 2.3 at $\epsilon=6$. If the $R$ used above is the voltage-to-current ratio at 1000 V, the late time constant is therefore $63.6/2.09=30.4$ ms. Early in the step the field near the anode is far from uniform, and no single $R$ describes that stage.

**Charge stored in the film.** At the anode end the film holds $5.8\times10^{12}$ elementary charges per cm². Spread evenly over 500 nm with a trap density $g=10^{19}$ cm⁻³ eV⁻¹, it would move the Fermi level by only 0.012 eV. But the traps screen it: for a film permittivity $\epsilon_f=9$ the screening length $\sqrt{\epsilon_f/4\pi g}$ is 7 nm, so the charge stays close to the oxide. In equilibrium, a constant trap density then gives a band bending there of about 0.8 eV. That equilibrium can be slow: with an attempt frequency of $10^{12}$ s⁻¹, traps more than about 0.64 eV from a band edge take longer than $\tau$ to respond at 300 K.

The charge is negative because the positive charge below the film attracts electrons towards the oxide and repels holes from it. If holes carry the current and no conducting electron layer forms, only a thin part of the film is lost to conduction: about 28 nm of the 500 nm at the anode end, which lengthens $\tau$ by about 5%. The example assumes this case; the Poole–Frenkel slope is the same for a hole leaving a negative centre. The assumption restricts the film material. If the Fermi level lies 0.5 eV above the valence band in the bulk of the film, the bending puts it about 1.3 eV above that band beside the oxide. For the Fermi level there to stay at least 0.5 eV below the conduction band, the band gap must be at least about 1.8 eV. If electrons conduct, a thin layer beside the oxide may carry most of the current. Then $R$ depends on position and voltage, and the uniform-film formula does not apply.

**Temperature.** For a film activation energy of 0.5 eV, heating from 300 to 425 K shortens $\tau$ from 63.6 to 0.22 ms and raises the film current from 2.5 to 739 nA/mm. This comparison holds the geometry, voltage and activation energy fixed. Settling must therefore be judged cold and leakage hot.

**Leakage through the oxide.** A conductance $G$ per area from the film directly to the plane adds $-Gu$ to the charge balance, so every decay rate rises by $G/C$. If all of $u$ fell across an oxide of resistivity $10^{15}$ Ω cm, $\tau$ would shorten by 0.16%. This overestimates the effect, because the depleted drift layer takes most of $u$ during the decay. If the leaked charge stays at the oxide–semiconductor interface instead of being swept to the substrate, it adds a separate and much slower relaxation. Its time constant is the sum of the oxide and drift-layer capacitances divided by $G$, about 390 s here.

## Breakdown, tunnelling and real devices

The charge law gives $|\sigma|=C(|\phi|+V_d)$ at the anode end. Dividing by the permittivities gives planar fields of 2.7 MV/cm in the oxide and 1.05 MV/cm at the top of the drift layer. Rough breakdown fields are 10 and 8 MV/cm. These planar values leave out crowding at the anode corner, so they do not establish the device's breakdown voltage.

For tunnelling from the film into the oxide through a triangular barrier $B$, with carrier mass $m$ and oxide field $F$, the semiclassical exponent is

$$2\int_0^{B/F}\sqrt{2m(B-Fx)}\,dx=\frac{4\sqrt{2m}\,B^{3/2}}{3F}.$$

With $B=3$ eV and $m=0.4$ electron masses it is 84. The factor $e^{-84}$ makes this path negligible at the planar field.

Semi-insulating silicon-rich films are an established termination for high-voltage silicon devices; their use on Ga$_2$O$_3$ is a model choice here. Their resistivity varies by orders of magnitude with composition and processing, and $\tau$ varies in proportion, so 63.6 ms is a value for this example and not a property of the technology. The donor density is low for a Ga$_2$O$_3$ drift layer. At $10^{16}$ cm⁻³ the full-depletion voltage, which is proportional to doping, would be about 1.1 kV. The layer would then not deplete fully anywhere under the film at 1000 V, and the constant-$C$ formula would have to give way to the equation with $C(x)$. With both contacts intact and no conducting layer at the film–oxide interface, the largest of the corrections sized at 300 K is field-enhanced conduction, which in the Poole–Frenkel example changes the result by at most about a factor of two. Where conduction along the film is uniform, the film's current–voltage slope, measured at its operating field and lowest operating temperature, gives the resistance needed to estimate the late stage of this RC settling. Charge trapped in deep levels of the film, the oxide interface or the Ga$_2$O$_3$ lies outside the model and can keep drifting for seconds or longer at 300 K.

Numerical values quoted here were computed with a short program.
